# Forward-Jump Enhancement of a Doubly Charged Vacancy in a Strong Field: test program

```python
# Result under test: a thermally activated jump of length a along a field F
# has forward rate / zero-field rate = exp(q F a / (2 k T)) to leading order,
# if the midpoint of the path is an inversion centre.
# Symbols: q charge, T temperature, k Boltzmann constant, force = q F (eV/nm),
# barrier = zero-field migration energy (eV), x = position of the vacancy (nm).
# Corrections are evaluated for a cosine barrier with rough hafnia parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

charge = 2
jump = 0.26                 # nm
field_mv_cm = 5.0
field = field_mv_cm * 0.1   # V/nm
temperature = 300.0         # K
barrier = 0.70              # eV, rough typical value
permittivity = 20.0         # rough typical value
oxide_permittivity = 3.9    # silicon dioxide, rough typical value
oxide_limit = 15.0          # MV/cm, rough breakdown field of a thin interlayer
mass_u = 15.999             # oxygen ion
hot_temperature = 398.15    # K
neighbour_distance = 3.0    # nm

k_ev = const.k / const.e
kt = k_ev * temperature
force = charge * field
work = force * jump
lowering = work / 2
exponent = lowering / kt
enhancement = np.exp(exponent)
wave = 2 * np.pi / jump
mass = mass_u * const.atomic_mass


def energy(x, f, charge_ripple=0.0, skew=0.0):
    """Cosine barrier in a field; ripple modulates the effective charge."""
    return (barrier / 2 * (1 - np.cos(wave * x)) + skew * np.sin(2 * wave * x)
            - f * (x + charge_ripple * np.sin(wave * x) / wave))


def stationary_points(f, ripple=0.0, skew=0.0):
    def find(sign, low, high):
        return minimize_scalar(lambda x: sign * energy(x, f, ripple, skew),
                               bounds=(low * jump, high * jump),
                               method="bounded", options={"xatol": 1e-10}).x
    return find(-1, -0.75, -0.25), find(1, -0.25, 0.25), find(-1, 0.25, 0.75)


def forward_barrier(f, ripple=0.0, skew=0.0):
    _, well, saddle = stationary_points(f, ripple, skew)
    return energy(saddle, f, ripple, skew) - energy(well, f, ripple, skew)


def rates(f):
    """Forward and backward transition-state rates by quadrature (1/s)."""
    left, well, right = stationary_points(f)
    base = energy(well, f)
    weight = quad(lambda x: np.exp(-(energy(x, f) - base) / kt),
                  left, right, points=[well], epsabs=1e-13, epsrel=1e-10)[0]
    speed = np.sqrt(const.k * temperature / (2 * np.pi * mass))
    scale = speed / (weight * 1e-9)
    return (scale * np.exp(-(energy(right, f) - base) / kt),
            scale * np.exp(-(energy(left, f) - base) / kt))


# Fluorite symmetry: coordinates are in quarters of the cubic cell edge.
cations = {(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)}
oxygens = {(i, j, k) for i in (1, 3) for j in (1, 3) for k in (1, 3)}


def invert(site):
    """Inversion through the midpoint of oxygen sites (1,1,1) and (3,1,1)."""
    return tuple((s - r) % 4 for s, r in zip((4, 2, 2), site))


assert {invert(site) for site in cations} == cations
assert {invert(site) for site in oxygens} == oxygens
assert invert((1, 1, 1)) == (3, 1, 1)

# The odd part of the barrier survives a strongly non-uniform effective charge.
for ripple in (0.0, 0.5, 1.0):
    odd = (forward_barrier(force, ripple) - forward_barrier(-force, ripple)) / 2
    assert abs(odd + lowering) < 1e-9

# A skewed path must follow the well-to-saddle distance, not half the jump.
skew = -0.05
_, skew_well, skew_saddle = stationary_points(0.0, skew=skew)
skew_distance = skew_saddle - skew_well
step = 1e-3
slope = (forward_barrier(step, skew=skew)
         - forward_barrier(-step, skew=skew)) / (2 * step)
assert abs(slope + skew_distance) < 1e-5
assert abs(skew_distance - jump / 2) > 0.05 * jump
skew_factor = np.exp(force * skew_distance / kt)

# Closed form for the tilted cosine against numerically located extrema.
tilt = work / (np.pi * barrier)
even_shift = barrier * (np.sqrt(1 - tilt**2) + tilt * np.arcsin(tilt) - 1)
assert abs(forward_barrier(force) - (barrier + even_shift - lowering)) < 1e-9

# Rates from the phase-space integral against the harmonic formulas.
omega = np.sqrt(2 * np.pi**2 * barrier * const.e / mass) / (jump * 1e-9)
attempt = omega / (2 * np.pi)
zero_rate, zero_back = rates(0.0)
forward_rate, backward_rate = rates(force)
assert abs(zero_rate / zero_back - 1) < 1e-6
assert abs(zero_rate / (attempt * np.exp(-barrier / kt)) - 1) < 0.02
cosine_factor = forward_rate / zero_rate
frequency_factor = (1 - tilt**2) ** 0.25
predicted = enhancement * np.exp(-even_shift / kt) * frequency_factor
assert abs(cosine_factor / predicted - 1) < 0.005
assert abs(forward_rate / backward_rate / np.exp(2 * exponent) - 1) < 1e-6

# In a weak field the even terms fade and the leading law must be recovered.
weak_force = force / 20
weak_ratio = rates(weak_force)[0] / zero_rate
assert abs(weak_ratio / np.exp(weak_force * jump / (2 * kt)) - 1) < 0.002

ripple_shift = (forward_barrier(force, 1.0) + forward_barrier(-force, 1.0)) / 2
ripple_shift -= barrier
ripple_factor = np.exp(exponent - ripple_shift / kt)

# Quantum factors: barrier transmission integral and sum over well levels.
quantum_ratio = const.hbar * omega / (const.k * temperature)


def quantum_factor(y):
    return (y / 2) / np.sin(y / 2) * np.sinh(y / 2) / (y / 2)


transmission = quad(lambda t: np.exp(-t)
                    / (1 + np.exp(-2 * np.pi * t / quantum_ratio)),
                    -30, 50, points=[0], limit=200)[0]
levels = np.exp(-quantum_ratio * (np.arange(200) + 0.5)).sum()
direct_quantum = transmission / (quantum_ratio * levels)
assert abs(direct_quantum / quantum_factor(quantum_ratio) - 1) < 1e-6
quantum_change = (quantum_factor(quantum_ratio * frequency_factor)
                  / quantum_factor(quantum_ratio) - 1)

# Two-layer stack: discretized Gauss law against displacement continuity.
oxide_field = field_mv_cm * permittivity / oxide_permittivity
cell = 0.1
layers = np.r_[np.full(50, permittivity), np.full(10, oxide_permittivity)]
voltage = field * 5.0 + oxide_field * 0.1 * 1.0
matrix = (np.diag(layers[:-1] + layers[1:])
          - np.diag(layers[1:-1], 1) - np.diag(layers[1:-1], -1))
source = np.zeros(len(layers) - 1)
source[-1] = layers[-1] * voltage
potential = np.r_[0.0, np.linalg.solve(matrix, source), voltage]
solved_field = np.diff(potential) / cell * 10
assert np.allclose(solved_field[:50], field_mv_cm, rtol=1e-8)
assert np.allclose(solved_field[50:], oxide_field, rtol=1e-8)
allowed_field = oxide_limit * oxide_permittivity / permittivity
allowed_factor = np.exp(exponent * allowed_field / field_mv_cm)

# Other changes of the leading factor.
diagonal_factor = np.exp(exponent / np.sqrt(3))
captured_factor = np.exp(exponent / charge)
hot_factor = np.exp(lowering / (k_ev * hot_temperature))
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
neighbour_field = charge * coulomb / (permittivity * neighbour_distance**2)
neighbour_factor = np.exp(charge * neighbour_field * jump / (2 * kt))
lorentz = (permittivity + 2) / 3

print(f"Vacancy charge: {charge} e")
print(f"Jump distance: {jump:.2f} nm")
print(f"Field: {field_mv_cm:.2f} MV/cm = {field:.2f} V/nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kt:.6f} eV")
print(f"Work over the full jump: {work:.4f} eV")
print(f"Barrier lowering: {lowering:.4f} eV")
print(f"Exponent u: {exponent:.4f}")
print(f"Leading forward enhancement: {enhancement:.2f}")
print(f"Leading backward factor: {1 / enhancement:.6f}")
print(f"Forward/backward ratio: {np.exp(2 * exponent):.0f}")
print(f"Rough migration barrier: {barrier:.2f} eV")
print(f"Moving ion mass: {mass_u:.3f} u")
print(f"Cosine tilt parameter g: {tilt:.5f}")
print(f"Even barrier shift, cosine: {even_shift:.5f} eV")
print(f"Attempt-frequency field factor: {frequency_factor:.5f}")
print(f"Corrected formula enhancement: {predicted:.2f}")
print(f"Quadrature enhancement: {cosine_factor:.2f}")
print(f"Attempt frequency: {attempt:.3e} Hz")
print(f"Zero-field rate, quadrature: {zero_rate:.3f} 1/s")
print(f"Forward rate, quadrature: {forward_rate:.1f} 1/s")
print(f"Backward rate, quadrature: {backward_rate:.5f} 1/s")
print(f"Even shift, rippled charge: {ripple_shift:.5f} eV")
print(f"Enhancement, rippled charge, barrier only: {ripple_factor:.2f}")
print(f"Skewed well-to-saddle distance: {skew_distance:.4f} nm")
print(f"Same as fraction of jump: {skew_distance / jump:.4f}")
print(f"First-order enhancement, skewed path: {skew_factor:.2f}")
print(f"Enhancement, field along [111]: {diagonal_factor:.2f}")
print(f"Enhancement after one-electron capture: {captured_factor:.2f}")
print(f"Enhancement at {hot_temperature:.2f} K: {hot_factor:.2f}")
print(f"Neighbour vacancy distance: {neighbour_distance:.1f} nm")
print(f"Neighbour field: {neighbour_field * 10:.4f} MV/cm")
print(f"Extra factor if neighbour field helps: {neighbour_factor:.4f}")
print(f"Quantum ratio hbar*omega/kT: {quantum_ratio:.4f}")
print(f"Quantum factor on zero-field rate: {quantum_factor(quantum_ratio):.4f}")
print(f"Quantum change of enhancement: {100 * quantum_change:.4f} percent")
print(f"High-k relative permittivity: {permittivity:.1f}")
print(f"Lorentz factor: {lorentz:.3f}")
print(f"Wrong Lorentz-scaled lowering: {lorentz * lowering:.4f} eV")
print(f"SiO2 relative permittivity: {oxide_permittivity:.1f}")
print(f"SiO2 interlayer field: {oxide_field:.2f} MV/cm")
print(f"Voltage, 5 nm high-k on 1 nm SiO2: {voltage:.3f} V")
print(f"Rough SiO2 breakdown field: {oxide_limit:.1f} MV/cm")
print(f"Allowed high-k field: {allowed_field:.3f} MV/cm")
print(f"Enhancement at allowed field: {allowed_factor:.2f}")

assert 145 < enhancement < 155
print("success")
```

Running it gives:

```
Vacancy charge: 2 e
Jump distance: 0.26 nm
Field: 5.00 MV/cm = 0.50 V/nm
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Work over the full jump: 0.2600 eV
Barrier lowering: 0.1300 eV
Exponent u: 5.0286
Leading forward enhancement: 152.72
Leading backward factor: 0.006548
Forward/backward ratio: 23324
Rough migration barrier: 0.70 eV
Moving ion mass: 15.999 u
Cosine tilt parameter g: 0.11823
Even barrier shift, cosine: 0.00490 eV
Attempt-frequency field factor: 0.99649
Corrected formula enhancement: 125.92
Quadrature enhancement: 125.88
Attempt frequency: 5.588e+12 Hz
Zero-field rate, quadrature: 9.629 1/s
Forward rate, quadrature: 1212.1 1/s
Backward rate, quadrature: 0.05197 1/s
Even shift, rippled charge: 0.00974 eV
Enhancement, rippled charge, barrier only: 104.78
Skewed well-to-saddle distance: 0.1091 nm
Same as fraction of jump: 0.4196
First-order enhancement, skewed path: 68.01
Enhancement, field along [111]: 18.23
Enhancement after one-electron capture: 12.36
Enhancement at 398.15 K: 44.21
Neighbour vacancy distance: 3.0 nm
Neighbour field: 0.1600 MV/cm
Extra factor if neighbour field helps: 1.1746
Quantum ratio hbar*omega/kT: 0.8939
Quantum factor on zero-field rate: 1.0689
Quantum change of enhancement: -0.0467 percent
High-k relative permittivity: 20.0
Lorentz factor: 7.333
Wrong Lorentz-scaled lowering: 0.9533 eV
SiO2 relative permittivity: 3.9
SiO2 interlayer field: 25.64 MV/cm
Voltage, 5 nm high-k on 1 nm SiO2: 5.064 V
Rough SiO2 breakdown field: 15.0 MV/cm
Allowed high-k field: 2.925 MV/cm
Enhancement at allowed field: 18.95
success
```
